# Pole Width and Defocus Contrast in Two-Beam Dipole Imaging: a numerical check

```python
"""
Result under test: two-beam dipole imaging of a grating of pitch p, with
uniform rectangular poles of direction-cosine width w, has paraxial contrast
    C(z) = m * sin(pi z w/p)/(pi z w/p),   first null at z = p/w.
z: defocus; m = 2 a0 a1/(a0^2+a1^2), with a0, a1 the mask order amplitudes.
Poles sit at +-alpha0, alpha0 = lambda/(2p), in wafer-side direction cosines.
The independent road is an Abbe sum: mask orders by quadrature, pupil filter,
propagation of every beam, and addition of intensities over source points.
Lengths are in nm. np.sinc(t) means sin(pi t)/(pi t).
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j1, jn_zeros

LAM, NA, PITCH, WIDTH = 13.5, 0.33, 32.0, 0.08
ALPHA0 = LAM / (2 * PITCH)
COS0 = np.sqrt(1 - ALPHA0**2)

# Fourier orders of a mask open for |x| < p/4, by Gauss quadrature
g_nodes, g_weights = np.polynomial.legendre.leggauss(40)
ORDERS = {n: 0.25 * np.sum(g_weights * np.cos(2 * np.pi * n * g_nodes / 4))
          for n in range(-5, 6)}


def both_poles(u, v, weight, pitch=PITCH, offset=0.0):
    """Place one pole shape (u, v, weight) at both dipole positions."""
    centre = LAM / (2 * pitch) + offset
    return (np.concatenate([centre + u, -centre + u]),
            np.concatenate([v, v]),
            np.concatenate([weight, weight]) / (2 * weight.sum()))


def rectangle(width=WIDTH, height=WIDTH, **place):
    tu, wu = np.polynomial.legendre.leggauss(24)
    tv, wv = np.polynomial.legendre.leggauss(6)
    u, v = np.meshgrid(width / 2 * tu, height / 2 * tv)
    return both_poles(u.ravel(), v.ravel(), np.outer(wv, wu).ravel(), **place)


def disc(diameter):
    tr, wr = np.polynomial.legendre.leggauss(24)
    radius = diameter / 4 * (tr + 1)
    angle = 2 * np.pi * np.arange(48) / 48
    r, a = np.meshgrid(radius, angle)
    weight = np.tile(wr * radius, (48, 1))
    return both_poles((r * np.cos(a)).ravel(), (r * np.sin(a)).ravel(),
                      weight.ravel())


def image(x, z, source, pitch=PITCH, lam=LAM, exact=False, psi=0.0,
          spherical=0.0):
    """Abbe image; psi = phase of first orders, spherical = coefficient."""
    s, v, weight = source
    k = 2 * np.pi / lam
    field = np.zeros((len(s), len(x)), complex)
    for n, amplitude in ORDERS.items():
        alpha = s + n * lam / pitch
        inside = alpha**2 + v**2 <= NA**2
        r2 = np.where(inside, alpha**2 + v**2, 0.0)
        path = z * (np.sqrt(1 - r2) - 1) if exact else -z * r2 / 2
        q = r2 / NA**2
        path = path + spherical * (6 * q**2 - 6 * q + 1)
        phase = k * path + (psi if abs(n) == 1 else 0.0)
        beam = amplitude * inside * np.exp(1j * phase)
        field += beam[:, None] * np.exp(1j * k * np.outer(alpha, x))
    return weight @ np.abs(field)**2


def contrast(z, source, pitch=PITCH, **options):
    """Signed contrast: positive when the mask opening is bright."""
    bright, dark = image(np.array([0, pitch / 2]), z, source, pitch, **options)
    return (bright - dark) / (bright + dark)


pole = rectangle()
a0, a1 = ORDERS[0], ORDERS[1]
m = 2 * a0 * a1 / (a0**2 + a1**2)
null = PITCH / WIDTH

# Pupil conditions for exactly two beams
corner = np.hypot(ALPHA0 + WIDTH / 2, WIDTH / 2)
next_beam = 3 * ALPHA0 - WIDTH / 2
assert corner < NA < next_beam

# Whole curve, using true maximum and minimum of the image
x_grid = np.linspace(0, PITCH, 201)
for z in np.linspace(0, 2.3 * null, 24):
    profile = image(x_grid, z, pole)
    visibility = np.ptp(profile) / (profile.max() + profile.min())
    # grid contains both extrema of the sinusoid at x = 0 and p/2
    assert abs(visibility - m * abs(np.sinc(z * WIDTH / PITCH))) < 1e-9
    assert abs(contrast(z, pole) - m * np.sinc(z * WIDTH / PITCH)) < 1e-9

# First null, with no earlier one
null_abbe = brentq(lambda z: contrast(z, pole), 0.7 * null, 1.3 * null)
assert abs(null_abbe / null - 1) < 1e-8
assert min(contrast(z, pole) for z in np.linspace(0, 0.99 * null, 100)) > 0


# Fringe walk for a single source point
def fringe_shift(z, u, exact):
    x = np.arange(64) * PITCH / 64
    point = (np.array([ALPHA0 + u]), np.zeros(1), np.ones(1))
    harmonic = np.mean(image(x, z, point, exact=exact)
                       * np.exp(-2j * np.pi * x / PITCH))
    return -np.angle(harmonic) * PITCH / (2 * np.pi)


z_walk, u_walk = 100.0, 0.03
walk_parax = fringe_shift(z_walk, u_walk, False)
walk_exact = fringe_shift(z_walk, u_walk, True)
assert abs(walk_parax - z_walk * u_walk) < 1e-9
# neglected cubic term is of relative size u^2/(2 cos^4), about 5e-4
assert abs(walk_exact / (z_walk * u_walk / COS0) - 1) < 1e-3

# Non-paraxial null; finite pole size enters at about 1e-3
null_exact = brentq(lambda z: contrast(z, pole, exact=True),
                    0.7 * null, 1.3 * null)
assert abs(null_exact / (null * COS0) - 1) < 2e-3

# Circular pole
round_pole = disc(WIDTH)
for z in (100.0, 300.0, 600.0):
    q = np.pi * z * WIDTH / PITCH
    assert abs(contrast(z, round_pole) - m * 2 * j1(q) / q) < 1e-8
null_disc = brentq(lambda z: contrast(z, round_pole), null, 1.5 * null)
assert abs(null_disc / (jn_zeros(1, 1)[0] / np.pi * null) - 1) < 1e-7

# Displaced poles and phase of the first orders
offset, psi_test = 0.005, 0.3
shifted = rectangle(offset=offset)
for z in (-250.0, 0.0, 150.0, 300.0):
    expected = (m * np.sinc(z * WIDTH / PITCH)
                * np.cos(psi_test + 2 * np.pi * z * offset / PITCH))
    assert abs(contrast(z, shifted, psi=psi_test) - expected) < 1e-9
offset_factor = contrast(100.0, shifted) / contrast(100.0, pole)

# A coarser grating lets a third beam pass: the two-beam law must fail
coarse = 90.0
coarse_pole = rectangle(pitch=coarse)
null_three = coarse**2 / (2 * LAM)
assert abs(contrast(null_three, coarse_pole, pitch=coarse)) < 1e-9
assert np.sinc(null_three * WIDTH / coarse) > 0.8
assert contrast(0.5 * null_three, coarse_pole, pitch=coarse) > 0.1

# Spherical aberration as a focus shift
sph = 0.2
rho = ALPHA0 / NA
slope = sph * (24 * rho**3 - 12 * rho) / NA
focus_formula = slope / ALPHA0


def best_focus(source):
    return minimize_scalar(lambda z: -contrast(z, source, spherical=sph),
                           bounds=(-20, 20), method="bounded",
                           options={"xatol": 1e-6}).x


# cubic terms across this narrow pole are below one percent
assert abs(best_focus(rectangle(0.02, 0.001)) / focus_formula - 1) < 0.02
focus_pole = best_focus(pole)


# Bandwidth: flat spectrum of relative half-width b, fixed source directions
def band_factor(z, b):
    nodes, weights = np.polynomial.legendre.leggauss(12)
    x = np.array([0, PITCH / 2])
    total = sum(wt * image(x, z, pole, lam=LAM * (1 + b * t))
                for t, wt in zip(nodes, weights))
    return (total[0] - total[1]) / total.sum() / contrast(z, pole)


assert abs(band_factor(200., .05) - np.sinc(2 * 200 * .05 * ALPHA0 / PITCH)) < 1e-8
band = band_factor(100.0, 0.01)

# Unpolarized light: vector fields of the two central beams
xv = np.array([0, PITCH / 2])
e_plus = a0 * np.exp(1j * np.pi * xv / PITCH)
e_minus = a1 * np.exp(-1j * np.pi * xv / PITCH)
s_pol = np.abs(e_plus + e_minus)**2
p_pol = (np.abs(COS0 * (e_plus + e_minus))**2
         + np.abs(ALPHA0 * (e_minus - e_plus))**2)
unpol = (s_pol + p_pol) / 2
pol_factor = (unpol[0] - unpol[1]) / unpol.sum() / m
assert abs(pol_factor - (1 - ALPHA0**2)) < 1e-10

# Resist film centred at focus, refraction and absorption left out
film = 30.0
film_image = sum(wt * image(xv, film / 2 * t, pole)
                 for t, wt in zip(g_nodes, g_weights))
film_factor = (film_image[0] - film_image[1]) / film_image.sum() / m
assert abs(film_factor - (1 - (np.pi * WIDTH * film / PITCH)**2 / 72)) < 1e-6

# Gaussian resist blur, by quadrature over displaced images
blur = 4.0
h_nodes, h_weights = np.polynomial.hermite.hermgauss(30)
blurred = sum(wt * image(xv + np.sqrt(2) * blur * t, 0.0, pole)
              for t, wt in zip(h_nodes, h_weights))
blur_factor = (blurred[0] - blurred[1]) / blurred.sum() / m
assert abs(blur_factor - np.exp(-2 * (np.pi * blur / PITCH)**2)) < 1e-9

# Flare as uniform background, a fraction of mean intensity
flare = 0.03
focused = image(xv, 0.0, pole)
with_flare = focused + flare * focused.mean()
flare_factor = (with_flare[0] - with_flare[1]) / with_flare.sum() / m
assert abs(flare_factor - 1 / (1 + flare)) < 1e-10

# Mask topography as a constant phase: pole fringes displaced by +-pole_shift
pole_shift = 1.5
psi_mask = 2 * np.pi * pole_shift / PITCH
mask_factor = contrast(0.0, pole, psi=psi_mask) / m

z90 = brentq(lambda z: contrast(z, pole) / m - 0.9, 1.0, 0.9 * null)
z90_small = np.sqrt(0.6) * PITCH / (np.pi * WIDTH)
assert abs(z90_small / z90 - 1) < 0.05

print(f"Wavelength {LAM} nm; NA {NA}; pitch {PITCH} nm")
print(f"Pole width and height w = {WIDTH} (direction cosine)")
print(f"Pole width in pupil-fill units w/NA = {WIDTH/NA:.4f}")
print(f"Pole centre alpha0 = {ALPHA0:.5f}; cos(theta0) = {COS0:.5f}")
print(f"Farthest wanted beam, pole corner = {corner:.4f}")
print(f"Nearest unwanted beam = {next_beam:.4f}")
print(f"Order amplitudes a0 = {a0:.5f}, a1 = {a1:.5f}")
print(f"In-focus contrast m = {m:.5f}")
print("z (nm): contrast by formula, paraxial Abbe, non-paraxial Abbe")
for z in (0.0, 50.0, 100.0, 200.0, 300.0, 400.0, 600.0):
    print(f"  {z:5.0f}: {m*np.sinc(z*WIDTH/PITCH):8.5f} "
          f"{contrast(z, pole):8.5f} {contrast(z, pole, exact=True):8.5f}")
print(f"First null p/w = {null:.2f} nm = {null/1000:.4f} um")
print(f"First null, paraxial Abbe = {null_abbe:.2f} nm")
print(f"First null, p cos(theta0)/w = {null*COS0:.2f} nm")
print(f"First null, non-paraxial Abbe = {null_exact:.2f} nm")
print(f"First null, paraxial, disc of diameter w = {null_disc:.2f} nm")
print(f"Defocus for 10% contrast loss = {z90:.2f} nm")
print(f"Same from the quadratic law = {z90_small:.2f} nm")
print(f"Fringe walk at z = {z_walk:.0f} nm, u = {u_walk}: "
      f"{walk_parax:.4f} nm")
print(f"Fringe walk, non-paraxial = {walk_exact:.4f} nm")
print(f"Three-beam case, pitch {coarse:.0f} nm: fundamental's paraxial null at {null_three:.1f} nm")
print(f"Three-beam case: p/w would be {coarse/WIDTH:.1f} nm")
print("Neglected effects, factors on contrast (rough typical inputs):")
print(f"  unpolarized light: {pol_factor:.4f}")
print(f"  bandwidth +-1%, at z = 100 nm: {band:.6f}")
print(f"  pole offset {offset} without phase psi, at z = 100 nm: {offset_factor:.4f}")
print(f"  resist film {film:.0f} nm thick: {film_factor:.5f}")
print(f"  resist blur, sigma {blur:.0f} nm: {blur_factor:.4f}")
print(f"  flare {100*flare:.0f}% of mean intensity: {flare_factor:.4f}")
print(f"  mask topography, fringes +-{pole_shift} nm: {mask_factor:.4f}")
print(f"  phase psi for that displacement = {psi_mask:.4f} rad")
print(f"Spherical coefficient {sph} nm: narrow-pole focus shift "
      f"{focus_formula:.2f} nm")
print(f"Same for the example's pole, paraxial Abbe = {focus_pole:.2f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Wavelength 13.5 nm; NA 0.33; pitch 32.0 nm
Pole width and height w = 0.08 (direction cosine)
Pole width in pupil-fill units w/NA = 0.2424
Pole centre alpha0 = 0.21094; cos(theta0) = 0.97750
Farthest wanted beam, pole corner = 0.2541
Nearest unwanted beam = 0.5928
Order amplitudes a0 = 0.50000, a1 = 0.31831
In-focus contrast m = 0.90604
z (nm): contrast by formula, paraxial Abbe, non-paraxial Abbe
      0:  0.90604  0.90604  0.90604
     50:  0.88293  0.88293  0.88182
    100:  0.81572  0.81572  0.81150
    200:  0.57680  0.57680  0.56299
    300:  0.27191  0.27191  0.25032
    400:  0.00000 -0.00000 -0.02090
    600: -0.19227 -0.19227 -0.18624
First null p/w = 400.00 nm = 0.4000 um
First null, paraxial Abbe = 400.00 nm
First null, p cos(theta0)/w = 391.00 nm
First null, non-paraxial Abbe = 390.76 nm
First null, paraxial, disc of diameter w = 487.87 nm
Defocus for 10% contrast loss = 100.16 nm
Same from the quadratic law = 98.62 nm
Fringe walk at z = 100 nm, u = 0.03: 3.0000 nm
Fringe walk, non-paraxial = 3.0706 nm
Three-beam case, pitch 90 nm: fundamental's paraxial null at 300.0 nm
Three-beam case: p/w would be 1125.0 nm
Neglected effects, factors on contrast (rough typical inputs):
  unpolarized light: 0.9555
  bandwidth +-1%, at z = 100 nm: 0.999714
  pole offset 0.005 without phase psi, at z = 100 nm: 0.9952
  resist film 30 nm thick: 0.99923
  resist blur, sigma 4 nm: 0.7346
  flare 3% of mean intensity: 0.9709
  mask topography, fringes +-1.5 nm: 0.9569
  phase psi for that displacement = 0.2945 rad
Spherical coefficient 0.2 nm: narrow-pole focus shift -4.03 nm
Same for the example's pole, paraxial Abbe = -3.42 nm
ALL CHECKS PASSED
```
